# Why a trapped volume needs 4600 seconds to lose its gas load

**Question**

I am stuck on an exercise about virtual leaks, meaning gas trapped inside a vacuum chamber that escapes slowly into it. A pocket of volume $0.1\ \mathrm{cm^3}$ is connected to the chamber through a constant conductance of $10^{-7}$ litre per second. I have to show that its gas load needs 4600 seconds to fall a hundredfold.

Dividing volume by conductance gives me 1000 seconds, and I don't see how to get from there to 4600. The exercise gives neither the initial pressure nor the pumping speed. Don't they matter? I picture a blind screw hole in a deposition chamber, closed except for a fine scratch under the screw head. Does the answer still hold if the hole is full of air at atmospheric pressure when pumping begins?

**Answer**

Your 1000 seconds is the time constant of an exponential decay, and the missing factor is $\ln 100$. Neither the initial pressure nor an ordinary pumping speed matters, provided that the conductance really is constant and the walls of the hole release no gas. For a hole that starts at atmospheric pressure and leaks through a channel about 10 µm wide, the conductance is not constant.

**The decay law**

Let $p$ be the pressure in the pocket, $V$ its volume, $p_c$ the chamber pressure and $C$ the conductance. The gas load is the throughput of the leak,

$$Q=C(p-p_c),$$

in Torr L/s. For an ideal gas at fixed temperature $T$, the pocket holds $N=pV/(k_BT)$ molecules, so $pV$ measures the amount of gas and $Q$ is the rate at which that amount leaves. If the walls of the pocket release no gas,

$$V\frac{dp}{dt}=-C(p-p_c).$$

Take $p_c$ constant and set $x=p-p_c$. Then $dx/dt=dp/dt$, and dividing by $Vx$ gives

$$\frac{1}{x}\frac{dx}{dt}=-\frac{C}{V}\quad\Rightarrow\quad \ln\frac{x(t)}{x(0)}=-\frac{t}{\tau},\qquad \tau=\frac{V}{C}.$$

Since $Q=Cx$ with constant $C$, the load follows the same law:

$$Q(t)=Q_0e^{-t/\tau}.$$

A hundredfold fall means $e^{-t/\tau}=1/100$, hence

$$t_{100}=\frac{V}{C}\ln 100 .$$

With $0.1\ \mathrm{cm^3}=10^{-4}$ L,

$$\tau=\frac{10^{-4}\ \mathrm{L}}{10^{-7}\ \mathrm{L/s}}=1000\ \mathrm{s},\qquad t_{100}=1000\ \mathrm{s}\times4.6052=4605\ \mathrm{s},$$

or 1.28 hours. To two figures this is the required 4600 s. Each tenfold fall takes 2303 s.

The initial pressure has cancelled because the equation is linear: twice the gas leaks twice as fast. A constant chamber pressure does not change the time either, but it does change what is left behind. If the pocket starts at 1 Torr and the chamber stays at 0.05 Torr, the pocket is at $0.05+0.95/100=0.0595$ Torr after 4605 s. The net load has fallen a hundredfold; the trapped pressure has not.

**Why the pump hardly matters**

Suppose that the leak is the chamber's gas source and that a pump of speed $S$ removes the gas. If the chamber responds much faster than the pocket empties, inflow and outflow balance:

$$C(p-p_c)=Sp_c\quad\Rightarrow\quad p_c=\frac{C}{C+S}\,p .$$

Substituting this into the load gives

$$Q=C\left(1-\frac{C}{C+S}\right)p=\frac{CS}{C+S}\,p,$$

so the decay rate is

$$\frac{1}{V}\frac{CS}{C+S}=\frac{C/V}{1+C/S}.$$

For $S=100$ L/s the correction $C/S$ is $10^{-9}$. A larger pump lowers the chamber pressure but does not empty the hole noticeably faster, because the scratch sets the rate.

If the hole starts at 1 Torr, its initial load is $10^{-7}$ Torr L/s, which adds $10^{-9}$ Torr to the chamber pressure. After 4605 s these values are $10^{-9}$ Torr L/s and $10^{-11}$ Torr.

**When is the conductance constant?**

It is constant in molecular flow, where molecules collide with the walls and hardly ever with each other. Model the scratch as a long round channel of diameter $d$ and length $L$, whose walls re-emit molecules diffusely, following the cosine law.

Let $\alpha$ be the angle between a flight and the channel axis, and $\varphi$ the angle between its transverse projection and the inward normal. The projection is a chord of length $d\cos\varphi$, so the flight length and axial displacement are

$$\ell=\frac{d\cos\varphi}{\sin\alpha},\qquad z=\ell\cos\alpha .$$

The cosine of the angle to the normal is $\sin\alpha\cos\varphi$, and the solid angle is $\sin\alpha\,d\alpha\,d\varphi$. The normalized probability is therefore $\frac1\pi\sin^2\!\alpha\cos\varphi\,d\alpha\,d\varphi$, with $0<\alpha<\pi$ and $-\pi/2<\varphi<\pi/2$. The two averages needed are

$$\langle\ell\rangle=\frac d\pi\int\sin\alpha\,d\alpha\int\cos^2\!\varphi\,d\varphi=\frac d\pi\cdot2\cdot\frac\pi2=d,$$

$$\langle z^2\rangle=\frac{d^2}{\pi}\int\cos^2\!\alpha\,d\alpha\int\cos^3\!\varphi\,d\varphi=\frac{d^2}{\pi}\cdot\frac\pi2\cdot\frac43=\frac{2d^2}{3}.$$

Fast molecules strike and leave the wall more often, so emitted speeds are weighted by $vf(v)$, where $f$ is the speed distribution of the gas. Thus

$$\langle1/v\rangle=\frac{\int f\,dv}{\int vf\,dv}=\frac1{\bar v},\qquad \bar v=\sqrt{\frac{8k_BT}{\pi m}},$$

where $m$ is the molecular mass. The mean flight time is $d/\bar v$. Successive axial steps are independent and have zero mean, so their squares add, and the diffusion coefficient is

$$D=\frac{\langle z^2\rangle}{2\langle t\rangle}=\frac{2d^2/3}{2d/\bar v}=\frac{\bar vd}{3}.$$

In steady flow the density gradient is uniform. Multiplying the diffusive molecule flow by $k_BT$ turns the density difference into a pressure difference:

$$Q=\frac{\pi d^2}{4}\frac DL(p-p_c)\quad\Rightarrow\quad C=\frac{\pi d^3\bar v}{12L}.$$

No pressure appears in $C$. For nitrogen at 293 K, $\bar v=470.6$ m/s. With $L=1$ mm and $C=10^{-7}\ \mathrm{L/s}=10^{-10}\ \mathrm{m^3/s}$,

$$d=\left(\frac{12LC}{\pi\bar v}\right)^{1/3}=\left(\frac{12\times10^{-3}\times10^{-10}}{\pi\times470.6}\right)^{1/3}\mathrm{m}=9.33\ \mathrm{\mu m}.$$

This must be compared with the mean free path $\lambda$. The kinetic estimate of viscosity is $\eta=\frac12\rho\bar v\lambda$, where $\rho=mp/(k_BT)$ is the density. Since $\rho\bar v^2=8p/\pi$, it follows that $\lambda=\pi\eta\bar v/(4p)$. The viscosity of nitrogen is about $18\ \mathrm{\mu Pa\,s}$; with $17.6\ \mathrm{\mu Pa\,s}$ as the model's input, $\lambda$ is 48.8 µm at 1 Torr, and $\lambda/d=5.2$. At 760 Torr the ratio is 0.0069, and the flow is mainly viscous.

**Starting from atmospheric pressure**

In viscous flow a pressure gradient drives the velocity profile

$$u(r)=\frac{(d/2)^2-r^2}{4\eta}\left(-\frac{dp}{dx}\right).$$

Integrating $2\pi r\,u$ over the cross-section gives the volume flow $\frac{\pi d^4}{128\eta}(-dp/dx)$. Throughput is $p$ times volume flow, so the local viscous conductance is $\pi d^4p/(128\eta L)$. Divided by the molecular conductance, it is

$$\frac{\pi d^4p}{128\eta L}\cdot\frac{12L}{\pi d^3\bar v}=\frac{3dp}{32\eta\bar v}.$$

Knudsen's semi-empirical interpolation, which I take as given and which can be off by several per cent between the two regimes, joins them:

$$K(p)=C\left[\frac{3dp}{32\eta\bar v}+\frac{1+ap}{1+1.235\,ap}\right],\qquad a=\frac d\eta\sqrt{\frac m{k_BT}} .$$

With a negligible chamber pressure, the load and emptying time are

$$Q(p)=\int_0^pK(p')\,dp',\qquad t=\int_{p_1}^{p_0}\frac{V\,dp}{Q(p)} .$$

At 760 Torr the local conductance is 11.5 times $C$. If the chamber is evacuated at once, the initial load is $4.68\times10^{-4}$ Torr L/s. It falls a hundredfold in about 1450 s, not 4600 s, and the hole is then still at 41 Torr. These figures belong to a round channel 1 mm long. The ratio of viscous to molecular conductance depends on the size and shape of the channel, so another length or a flat scratch with the same $C$ gives a different time.

Two factors make up that hundredfold fall. The pressure drops by $760/41.1=18.5$. The load per unit pressure drops from $6.16\times10^{-7}$ to $1.14\times10^{-7}$ L/s, a factor of 5.4. The time is shorter because the pressure has less far to fall and because the load per unit pressure stays above $C$ throughout.

This quick start does not mean that the hole is soon empty. By the same formula, reaching 1 Torr takes about 5200 s, and the next hundredfold fall in load takes about 4640 s more. All these times carry the formula's uncertainty of several per cent.

The viscous model is reasonable here. The initial Reynolds number is about 5.6, so the flow is laminar. The outflow would reach the speed of sound at an exit pressure of 2.6% of the inlet pressure. The viscous load depends on the difference of squared pressures, so that exit pressure changes it by only about $0.026^2$, or 0.07%.

**How good is 4605 s from 1 Torr?**

*Transitional flow.* Knudsen's formula gives 4640 s, which is 0.8% longer. The formula's own error is larger than this, so it shows the direction of the correction but not its exact size, which may be a few per cent. Since $\sqrt{m/k_BT}=\sqrt{8/\pi}/\bar v$, expanding $K$ at low pressure gives

$$\frac KC\approx1+\left(\frac3{32}-0.235\sqrt{\frac8\pi}\right)\frac{dp}{\eta\bar v}
=1-0.28\,\frac{dp}{\eta\bar v}.$$

The conductance therefore starts slightly below $C$ and rises towards it as the pressure falls. The hole empties a little more slowly, and its pressure must fall by slightly more than a factor of 100.

*Gas from the walls.* Let the walls of the hole release a steady load $Q_w$. With $p_c\approx0$, $V\,dp/dt=Q_w-Cp$. Multiplying by $C/V$ gives $dQ/dt=-(Q-Q_w)/\tau$, so $Q-Q_w$ decays exponentially and

$$t_{100}=\tau\ln\frac{Q_0-Q_w}{Q_0/100-Q_w}.$$

A hole 5 mm in diameter has a wall area of $1.19\ \mathrm{cm^2}$. At an assumed steady outgassing rate of $10^{-10}\ \mathrm{Torr\,L/(s\,cm^2)}$, $Q_w=1.19\times10^{-10}$ Torr L/s, and

$$t_{100}=1000\ \mathrm{s}\times\ln\frac{9.988\times10^{-8}}{8.81\times10^{-10}}\approx4730\ \mathrm{s}.$$

Using Knudsen's formula as well gives about 4770 s, a few per cent above the ideal value. A wall load that starts higher and falls with time can lengthen the time further. If $Q_w\ge Q_0/100$, the hundredfold fall never happens. With this wall load, that is the case for a start at 0.1 Torr, where $Q_0/100=10^{-10}$ Torr L/s. The initial pressure then matters after all.

*An adsorbed layer.* A monolayer of roughly $10^{15}$ molecules per $\mathrm{cm^2}$ would hold 0.36 times as many molecules as the gas in the hole at 1 Torr. Released evenly over 4605 s, it would supply

$$\frac{0.36\times10^{-4}\ \mathrm{Torr\,L}}{4605\ \mathrm{s}}\approx8\times10^{-9}\ \mathrm{Torr\,L/s},$$

well above the target of $10^{-9}$ Torr L/s. This is a scenario, not a prediction, but it shows that adsorbed gas can overturn the simple estimate.

*Storage and delay in the channel.* The channel holds less than a millionth of the hole's volume. Diffusion through it takes about 0.3 ms and mixing in the hole about 0.8 ms, so treating the hole as one uniform pressure is safe.

**What this means for a real screw hole**

The volume is plausible for a small blind hole, but the conductance is the exercise's choice, and a real thread or scratch may differ from it greatly. For a round channel of fixed length, $C\propto d^3$, so doubling the diameter shortens the molecular-flow time eightfold, to about 580 s. Widening a flat scratch without deepening it has a smaller effect. Real holes also break the assumption of clean walls, with the consequences estimated above.

In molecular flow, baking speeds the escape of the trapped gas only modestly, through the molecular speed. With the same geometry and all the gas at 423 K, $C\propto\sqrt T$ gives $4605\sqrt{293/423}\approx3830$ s. This leaves out the stronger outgassing of hot walls, which raises the load during the bake. The adsorbed layer is depleted only to the extent that the released gas leaves through the scratch before the hole cools; gas that sticks to the walls again stays behind. A vent hole through the screw is more effective if it stays open and its conductance is much larger than that of the scratch. It speeds the escape of trapped gas but does not remove the wall source.

The numerical output below lists the main values used here.

## Numbers as computed

```
trapped volume: 1.0e-04 L
conductance: 1.0e-07 L/s
time constant V/C: 1000.0 s
ln 100: 4.6052
hundredfold time, formula: 4605.2 s
hundredfold time, integrated: 4605.2 s
hundredfold time: 1.279 h
tenfold time: 2302.6 s
load reduction at 4600 s: 99.48 times
starting pressure: 1.00 Torr
load at 0 s: 1.000e-07 Torr L/s
load at 1000 s: 3.679e-08 Torr L/s
load at 2303 s: 1.000e-08 Torr L/s
load at 4605 s: 1.000e-09 Torr L/s
gas released by then: 9.900e-05 Torr L
pumping speed: 100 L/s
chamber pressure share, start: 1.00e-09 Torr
chamber pressure share, end: 1.00e-11 Torr
back-pressure correction C/S: 1.0e-09
test back-pressure: 0.050 Torr
net-load time with it: 4605.2 s
trapped pressure then: 0.0595 Torr
gas temperature: 293 K
molecular mass: 28.0134 u
mean molecular speed: 470.6 m/s
viscosity (rough input): 17.6 uPa s
channel length: 1.0 mm
channel diameter: 9.33 um
conductance from wall flights: 1.0000e-07 L/s
mean free path at start: 48.8 um
Knudsen number at start: 5.23
time with transitional flow: 4640 s
hole diameter: 5.0 mm
hole wall area: 1.19 cm2
outgassing (rough input): 1.0e-10 Torr L/(s cm2)
wall load: 1.19e-10 Torr L/s
time with wall load: 4731 s
time with wall load and transitional flow: 4769 s
monolayer (rough input): 1.0e+15 molecules/cm2
monolayer / trapped gas molecules: 0.36
channel volume / trapped volume: 6.8e-07
channel transit time: 0.34 ms
hole mixing time: 0.82 ms
hundredfold time at 423 K: 3833 s
atmospheric pressure: 760 Torr
Knudsen number at atmosphere: 0.0069
local conductance ratio there: 11.51
load at atmosphere: 4.68e-04 Torr L/s
hundredfold time from atmosphere: 1452 s
trapped pressure at that time: 41.1 Torr
time from atmosphere to start: 5207 s
Reynolds number at atmosphere: 5.57
sonic exit / inlet pressure: 0.0258
```
